# Why raising J can weaken magnetism in LSDA with Hubbard corrections

**Question**

I am treating a magnetic d-electron system with PAW and the rotationally invariant Hubbard correction on top of LSDA, with fully-localized-limit double counting. I took \(J\) to be Hund's exchange, so I expected a larger \(J\) at fixed \(U\) to give a larger moment. Mine gets smaller. A colleague who applies the correction to a spin-unpolarized LDA functional, so that all spin dependence comes from the Hubbard term, finds the opposite trend. Is one of us making a sign error? And should I expect a larger \(J\) to reduce the moment in every material?

**Answer**

Neither trend requires a sign error. The two calculations subtract different things. In yours, the functional already contains an exchange energy, and the double-counting term removes an estimate of it that is itself proportional to \(J\). What matters is the difference between the \(J\)-proportional exchange added and the exchange removed. For a shell whose orbitals are equally occupied within each spin, the double counting removes more of the \(J\)-proportional energy gain from a moment than the interaction adds, so a larger \(J\) at fixed \(U\) weakens the tendency to polarize. For unequal occupations the balance can go either way, so the answer to your last question is no.

**The two energies**

Take real d orbitals \(\phi_i=R(r)Y_i\), symmetric occupation matrices \(n_\sigma\), \(N_\sigma=\mathrm{Tr}\,n_\sigma\), \(N=N_\uparrow+N_\downarrow\) and \(M=N_\uparrow-N_\downarrow\). In PAW these matrices come from projections; the algebra below needs only the matrices. With \(n=n_\uparrow+n_\downarrow\) and \((ij|kl)\) the Coulomb integral of \(\phi_i\phi_j\) at point 1 with \(\phi_k\phi_l\) at point 2,

\[
E_{\rm int}=\tfrac12\sum_{ijkl}(ij|kl)\Big[n_{ij}n_{kl}-\sum_\sigma n_{\sigma,il}\,n_{\sigma,jk}\Big].
\]

The parameters are \(U=F_0\) and \(J=(F_2+F_4)/14\), where \(F_k\) are the Slater integrals. Your double counting is

\[
E_{\rm dc}^{s}=\tfrac U2N(N-1)-\tfrac J2\sum_\sigma N_\sigma(N_\sigma-1).
\]

Because \(N_\uparrow^2+N_\downarrow^2=(N^2+M^2)/2\), its exchange part equals \(-\tfrac J4(N^2+M^2)+\tfrac J2N\). An unpolarized functional knows nothing of \(M\), so your colleague's double counting is the same expression at \(M=0\):

\[
E_{\rm dc}^{c}=\tfrac U2N(N-1)-\tfrac J4N(N-2),\qquad
E_{\rm dc}^{s}=E_{\rm dc}^{c}-\tfrac J4M^2 .
\]

Write \(E_{\rm corr}=E_{\rm int}-E_{\rm dc}\). Subtracting the last relation from \(E_{\rm int}\) gives, for any occupation matrices,

\[
E_{\rm corr}^{c}=E_{\rm corr}^{s}-\tfrac J4M^2. \tag{1}
\]

Your correction thus lacks a gain \(-JM^2/4\) that your colleague's has. LSDA is expected to supply a comparable gain, but its size depends on the spin density and need not equal \(-JM^2/4\).

**How much exchange the interaction adds**

Let every orbital of spin \(\sigma\) have occupation \(N_\sigma/5\). Two sums of integrals are then needed.

For the direct sum, \(\sum_j\phi_j^2=5R^2/4\pi\) is spherical, so its interaction with any one orbital density involves \(F_0\) alone. Hence \(\sum_j(ii|jj)=5U\) and \(\sum_{ij}(ii|jj)=25U\).

For the exchange sum, the addition theorem gives \(\sum_iY_i(1)Y_i(2)=\frac{5}{4\pi}P_2(\cos\gamma)\), with \(\gamma\) the angle between the two directions. The sum over \(i\) and \(j\) contains the square of this. Expanding \(1/r_{12}\) in Legendre polynomials and integrating over the angles, which gives \(4\pi\cdot2\pi\int dx\) with \(x=\cos\gamma\),

\[
\sum_{ij}(ij|ji)=\sum_kF_k\,\frac{25}{16\pi^2}\,8\pi^2\!\int_{-1}^{1}\!P_2^2P_k\,dx
=\frac{25}{2}\sum_kF_k\int_{-1}^{1}\!P_2^2P_k\,dx .
\]

Since \(P_2^2=\frac15P_0+\frac27P_2+\frac{18}{35}P_4\) and \(\int P_k^2dx=2/(2k+1)\), the integrals are \(\frac25,\frac4{35},\frac4{35}\) for \(k=0,2,4\). The sum is therefore

\[
5F_0+\tfrac{10}{7}(F_2+F_4)=5U+20J=5(U+4J).
\]

Inserting both sums,

\[
E_{\rm int}=\tfrac U2N^2-\tfrac12\sum_\sigma\frac{N_\sigma^2}{25}\,5(U+4J)
=\tfrac U2N^2-\frac{U+4J}{20}(N^2+M^2).
\]

Now collect the \(M^2\) terms. In the charge-only formulation the double counting has none, so the coefficient stays \(-(U+4J)/20\). In the spin formulation, subtracting \(-JM^2/4\) adds \(+5J/20\):

\[
-\frac{U+4J}{20}+\frac{5J}{20}=-\frac{U-J}{20}.
\]

The interaction adds four units of \(J\) and the double counting removes five.

LSDA has its own spin energy, which I write as \(-I_{xc}M^2/4\) at fixed charge. Writing the total spin energy, apart from the kinetic cost, as \(-IM^2/4\), we have

\[
I_s=I_{xc}+\frac{U-J}{5},\qquad I_c=\frac{U+4J}{5},\qquad I_s-I_c=I_{xc}-J. \tag{2}
\]

The last equality follows from \((U-J)-(U+4J)=-5J\). Three consequences can be read off for uniform occupation:

- At \(J=I_{xc}\) the two formulations have the same spin energy, because the subtracted exchange is what LSDA holds.
- At \(J=U\) the spin formulation returns to the spin energy of plain LSDA.
- If \(U-J\) is held fixed, changing \(J\) does not change \(I_s\) at all. A statement about "increasing \(J\)" must say what is held fixed; here it is \(U\).

**From energy to exchange splitting**

At fixed \(N\), a change \(dM\) adds \(dM/2\) up electrons and removes \(dM/2\) down electrons. With uniform potentials \(v_\sigma\) this changes the energy by \(\frac12(v_\uparrow-v_\downarrow)dM\). The splitting is therefore

\[
\Delta=v_\downarrow-v_\uparrow=-2\frac{d}{dM}\Big(-\frac{IM^2}{4}\Big)=IM. \tag{3}
\]

At fixed \(U\) and \(M\), \(\partial\Delta/\partial J\) is \(-M/5\) in your formulation and \(+4M/5\) in your colleague's.

The splitting and the energy should not be confused. For a fully polarized half-filled shell, \(N=M=5\), the interaction energy is \(\frac{25}2U-\frac{50}{20}(U+4J)=10U-10J\), and \(E_{\rm dc}^s\) has the same value. The correction to the energy vanishes, yet the level splitting is \(5I_{xc}+U-J\) and still falls as \(J\) grows.

**Does LSDA really hold an exchange of size \(J\)?**

A free Mn²⁺ ion, 3d⁵, allows a direct comparison, since \(J\) and \(I_{xc}\) can be computed from the same orbital. In LSDA (VWN correlation) with a def2-TZVP basis, the d orbital gives \(F_2=10.348\) eV and \(F_4=6.431\) eV, so

\[
J=\frac{10.348+6.431}{14}=1.199\ \text{eV}.
\]

These digits belong to the basis: near the basis-set limit \(F_2\) and \(F_4\) are about 0.05 and 0.04 eV lower and \(J\approx1.192\) eV. The value is bare: it includes no screening by other electrons and is not a recommended parameter for a solid.

For LSDA, keep the ion's charge density fixed, assign the d shell the spin density \(M\rho_d(r)\), with \(\rho_d\) the normalized d density, and define \(I_{xc}(M)=-4[E_{xc}(M)-E_{xc}(0)]/M^2\). The result is 0.909 eV at \(M=1\) and 0.919 eV at \(M=5\). The quadratic form is thus good to about one per cent here, and LSDA holds about 77% of the bare \(J\). The corresponding difference between the spin-down and spin-up exchange-correlation potentials, averaged over the d density, is 4.64 eV at \(M=5\), against 4.65 eV from the self-consistent ion, whose core is also allowed to polarize. Going to the basis-set limit lowers \(I_{xc}\) by about 0.002 eV and the splittings by about 0.01 eV. The parametrization of correlation matters more: Perdew–Zunger gives \(I_{xc}\approx0.87\)–0.88 eV, about 74% of \(J\).

So there is a substantial exchange to subtract, but the double counting does not measure it. It subtracts \(J\), whatever \(I_{xc}\) is. Conversely, combining LSDA with the charge-only double counting would subtract no spin exchange and give \(I_{xc}+(U+4J)/5\), which counts exchange twice.

**What self-consistency does to the moment**

Consider a half-filled, fivefold degenerate band of half-width \(D\), with density of states \(\frac{2}{\pi D}\sqrt{1-\varepsilon^2/D^2}\) per orbital and spin. A splitting \(\Delta\) shifts the two spin bands by \(\mp\Delta/2\), and by symmetry the Fermi level stays midway. With \(x=\Delta/2D\le1\), each up orbital has occupation \(f(x)\) and each down orbital \(f(-x)\), where integrating the density of states gives

\[
f(x)=\tfrac12+\tfrac1\pi\big(x\sqrt{1-x^2}+\arcsin x\big).
\]

Therefore

\[
M(x)=5[f(x)-f(-x)]=\tfrac{10}{\pi}\big(x\sqrt{1-x^2}+\arcsin x\big),\qquad
M'(x)=\tfrac{20}{\pi}\sqrt{1-x^2}.
\]

Equation (3) requires \(2Dx=I\,M(x)\). Because \(M'\) falls with \(x\), so does \(M/x\), and the required \(I=2Dx/M\) rises with \(x\). For small \(x\), \(M\approx20x/\pi\), so a moment first appears at \(I=\pi D/10\). At \(x=1\), \(M=5\) and \(I=2D/5\). Between these values there is one nonzero solution, and it grows with \(I\). It is the energy minimum: moving electrons between the spin bands costs \(Dx\,dM\), so \(dE/dM=Dx-IM/2\), which is negative near \(M=0\) once \(I>\pi D/10\).

Choose the round parameters \(D=2.8\) eV, \(I_{xc}=0.9\) eV and \(U=1.0\) eV. The threshold is 0.880 eV and full polarization needs 1.120 eV. LSDA alone, with \(I=0.9\) eV, is already magnetic: \(M=2.27\), which is the spin moment in \(\mu_B\).

At \(J=0.4\) eV your formulation has

\[
I_s=0.9+\frac{1.0-0.4}{5}=1.02\ \text{eV},\qquad
M=4.647,\qquad \Delta=1.02\times4.647=4.74\ \text{eV}.
\]

Over the range \(J=0\) to 1 eV, \(I_s\) falls from 1.10 to 0.90 eV and the moment from 4.98 to 2.27 \(\mu_B\), which is the plain LSDA value, as \(J=U\) demands. In the charge-only formulation, \(I_c=0.84\) eV at \(J=0.8\) eV is still below threshold and the moment is zero. It is 3.06 \(\mu_B\) at \(J=0.9\) eV, where \(J=I_{xc}\) and both formulations agree, and 4.48 \(\mu_B\) at \(J=1\) eV.

An 18% fall in \(I_s\) thus removes more than half of the moment. To see why, differentiate \(M(x)\) with \(x=IM/2D\):

\[
dM=\chi\,(I\,dM+M\,dI),\quad \chi=\frac{M'(x)}{2D}
\quad\Rightarrow\quad
\frac{dM}{dI}=\frac{\chi M}{1-I\chi}.
\]

At \(J=1\) eV, \(x=2.042/5.6=0.365\) and \(\chi=\frac{10}{2.8\pi}\sqrt{1-x^2}=1.06\) eV⁻¹, so \(1-I\chi\approx0.05\). With \(dI_s/dJ=-1/5\), the slope \(dM/dJ\) is about \(-10\ \mu_B\)/eV. The direct effect of \(J\) is modest; closeness to the threshold amplifies it.

These moments were obtained self-consistently with the full Coulomb tensor and matrix potentials, starting from slightly unequal orbital occupations. The solutions became uniform and were tested against direct minimization of the energy with \(I_s\) or \(I_c\). The model has no crystal field or ligands, and its orbitals do not change with \(J\). The value \(U=1\) eV is small and keeps the moment unsaturated: for this band \(U-J\ge1.1\) eV gives \(I_s\ge1.12\) eV, so at \(U=4\) eV, say, the moment stays at 5 \(\mu_B\) for \(J\) up to 1 eV and only the splitting responds.

**When the occupations are unequal**

Equation (2) assumed equal occupations within each spin. Equation (1) did not, so it can be used to examine integer occupations too. At \(J=0\) the interaction reduces to \(\frac U2(N^2-\sum_\sigma\mathrm{Tr}\,n_\sigma^2)\), and

\[
E_{\rm corr}=\frac U2\sum_\sigma\mathrm{Tr}(n_\sigma-n_\sigma^2).
\]

This vanishes when all occupations are 0 or 1. What remains is proportional to \(J\), at a fixed ratio \(F_4/F_2\).

We need the integrals among the \(t_{2g}\) orbitals \(xy,yz,xz\). On the unit sphere the orbital products, multiplied by \(4\pi\), are \(15x^2y^2\) and its permutations for densities, and \(15x^2yz\) for the overlap of \(xy\) with \(xz\). They contain only \(k=0,2,4\) parts. Two parts \(a_k,b_k\) contribute \(F_k\langle a_kb_k\rangle/(2k+1)\), where the brackets denote a sphere average. The averages needed are

\[
\langle x^2y^2\rangle=\tfrac1{15},\quad
\langle x^2y^2z^2\rangle=\langle x^4y^4\rangle=\tfrac1{105},\quad
\langle x^4y^2z^2\rangle=\tfrac1{315}.
\]

The \(k=2\) part of \(15x^2y^2\) is \(\frac57(1-3z^2)\), and that of \(15x^2yz\) is \(\frac{15}7yz\), both by projection. The \(k=4\) averages follow by subtracting the lower parts from the average of the full product:

| Integral | full average | \(k=0\) | \(k=2\) | \(k=4\) |
|---|---|---|---|---|
| same orbital | 15/7 | 1 | 20/49 | 36/49 |
| direct, different | 5/7 | 1 | −10/49 | −4/49 |
| exchange | 5/7 | 0 | 15/49 | 20/49 |

Dividing by \(2k+1\), the three integrals are

\[
U_0=U+\tfrac4{49}(F_2+F_4)=U+\tfrac87J,
\]
\[
U'=U-\tfrac2{49}F_2-\tfrac4{441}F_4,\qquad
J'=\tfrac3{49}F_2+\tfrac{20}{441}F_4 .
\]

For two electrons, compare parallel spins in two \(t_{2g}\) orbitals with a doubly occupied \(t_{2g}\) orbital. The interaction energies are \(U'-J'\) and \(U_0\); the double countings are \(U-J\) and \(U\). The correction to \(E_{\rm high}-E_{\rm low}\) is

\[
(U'-J'-U+J)-\tfrac87J=-\tfrac17J-\tfrac5{49}F_2-\tfrac{24}{441}F_4 .
\]

With the Mn²⁺ integrals this is \(-0.171-1.056-0.350=-1.577\) eV, or \(-1.32\) eV per eV of \(J\). Against this doubly occupied orbital, \(J\) favours high spin even on top of LSDA. The sign depends on the low-spin determinant chosen. With opposite spins in two different \(t_{2g}\) orbitals, the interaction is \(U'\) and the double counting \(U\), so the correction to \(E_{\rm high}-E_{\rm low}\) is \(J-J'=1.199-0.925\approx+0.27\) eV, and \(J\) then disfavours high spin.

For six electrons, high spin has a full up shell and one down electron. Its interaction energy is \((10U-10J)+5U\), equal to its double counting, so the correction is zero. Low spin, \(t_{2g}^6\), has three doubly occupied orbitals and three orbital pairs:

\[
3U_0+3(4U'-2J')=15U-\tfrac{30}{49}F_2-\tfrac{60}{441}F_4 ,
\]

with double counting \(15U-6J\). Hence

\[
(E_{\rm high}-E_{\rm low})_{\rm corr}=\tfrac{30}{49}F_2+\tfrac{60}{441}F_4-6J .
\]

Numerically, \(6.336+0.875-7.191\approx0.02\) eV, or \(+0.016\) eV per eV of \(J\). In this comparison \(J\) has almost no effect on the energy difference. The small value is a near cancellation that depends on \(F_4/F_2\), here 0.621: setting the expression to zero gives \(F_4/F_2\approx0.628\), above which it turns negative, so its sign carries no meaning. Near the basis-set limit the ratio is 0.620 and the coefficient \(+0.019\).

By equation (1), the charge-only formulation adds \(-JM^2/4\) to the high-spin energy: \(-J\) for \(M=2\) and \(-4J\) for \(M=4\). The coefficients become \(-2.32\) and \(-3.98\). These are energies of chosen determinants at fixed orbitals, which in general are not atomic multiplets. They also contain only the Hubbard correction. A real comparison needs the total energy, including the crystal field and the functional's own Hartree and exchange-correlation energies. In both formulations these depend on which orbitals are filled; in the spin formulation they also depend on the spin density.

A band case with the opposite trend follows from \(U_0\). Let one \(t_{2g}\) orbital be partly filled and the others full or empty. Its interaction \(U_0n_\uparrow n_\downarrow\) contributes \(-U_0M^2/4\), exchange with full orbitals does not depend on \(M\), and the double counting again adds \(+JM^2/4\). Then \(I_s=I_{xc}+U_0-J=I_{xc}+U+J/7\), so in this model an unsaturated moment grows with \(J\) at fixed \(U\) even on top of LSDA.

**What to check in your calculation**

First establish whether the underlying functional is spin polarized and whether the double counting matches it. Then run plain LSDA, and vary \(J\) once at fixed \(U\) and once at fixed \(U-J\). If the moment falls in the first series and barely moves in the second, the correction is acting on the moment mainly through \(U-J\), as it does for a uniform shell; this is consistent with the mechanism above but does not by itself show that the occupations are uniform. If it moves clearly in the second as well, unequal orbital occupations are a likely reason, and the occupation matrices are the place to look.

## Calculated quantities

```
Free Mn2+ (3d5), functional lda,vwn, basis def2-tzvp
Slater integral F0 = 22.456 eV
Slater integral F2 = 10.348 eV
Slater integral F4 = 6.431 eV
ratio F4/F2 = 0.6214
bare J = (F2+F4)/14 = 1.1985 eV
Racah B = 0.1383 eV, C = 0.5104 eV
LSDA Stoner parameter I_xc at M = 1: 0.9088 eV
LSDA Stoner parameter I_xc at M = 3: 0.9124 eV
LSDA Stoner parameter I_xc at M = 5: 0.9188 eV
ratio I_xc(M=5)/J = 0.767
LSDA d splitting, frozen spin density: 4.642 eV
LSDA d splitting, self-consistent ion: 4.653 eV
J coefficient of E(high spin)-E(low spin), Hubbard correction only:
  d2: spin formulation -1.316, charge-only -2.316 (eV per eV of J)
  d6: spin formulation +0.016, charge-only -3.984 (eV per eV of J)
Band model: half-width 2.8 eV, I_xc 0.9 eV, U 1.0 eV, 5 electrons
critical I for a moment = 0.8796 eV
I for full polarization = 1.1200 eV
LSDA alone: M = 2.268 mu_B (spin), splitting = 2.042 eV
J, I, splitting in eV; M in mu_B; s = spin formulation, c = charge-only
   J     I_s    M_s   split_s    I_c    M_c   split_c
 0.00  1.100  4.981   5.479   0.200  0.000   0.000
 0.20  1.060  4.871   5.163   0.360  0.000   0.000
 0.40  1.020  4.647   4.740   0.520  0.000   0.000
 0.60  0.980  4.258   4.173   0.680  0.000   0.000
 0.80  0.940  3.586   3.371   0.840  0.000   0.000
 0.90  0.920  3.059   2.815   0.920  3.059   2.815
 1.00  0.900  2.268   2.042   1.000  4.479   4.479
```
